# Why wide barrier patches lower the C⁻² voltage of a Schottky contact

**Question**

I am trying to understand capacitance–voltage data for a metal contact on n-type silicon whose barrier height varies from place to place. The exercise I was given says: treat wide patches as depletion capacitors in parallel, and show that a small barrier variance $\sigma^2$ lowers the effective voltage read from $1/C^2$ by three quarters of the variance divided by the mean band bending.

I can write down the capacitance of one patch, but then I get confused. Averaging the capacitance gives me a factor $3/8$, and extrapolating a straight line through $1/C^2$ gives me $3/2$. Where does $3/4$ belong? And how wide is "wide"?

**Answer**

All three factors are right, but they belong to different quantities. The $3/8$ is the relative rise of the capacitance, the $3/4$ is the drop of the $1/C^2$ ordinate at fixed bias, and the $3/2$ is the drop of a tangent's voltage intercept.

**One patch**

Let the donor density $N$ and permittivity $\epsilon$ be uniform, and let $q>0$ be the elementary charge. A patch with barrier $\phi$ (an energy) at reverse bias $V_R$ has band bending

$$\psi=\frac{\phi}{q}-\zeta+V_R ,$$

where $q\zeta$ is the distance from the Fermi level to the conduction band in the bulk. All patches share $\zeta$ and $V_R$, so $\psi$ varies over the area just as $\phi/q$ does. I measure $\sigma$ in volts.

In the depletion approximation the charge density is $qN$ from the metal at $z=0$ to the depletion edge $z=w$, and zero beyond. The potential $\varphi$ obeys $\varphi''=-qN/\epsilon$, with $\varphi=\varphi'=0$ at $z=w$. Integrating twice,

$$\varphi(z)=-\frac{qN}{2\epsilon}(w-z)^2 .$$

Since $\varphi(0)=-\psi$, we have $w=\sqrt{2\epsilon\psi/(qN)}$. The depletion charge per area is

$$Q=qNw=\sqrt{2q\epsilon N\psi}.$$

Because $d\psi/dV_R=1$, the capacitance per area is

$$C(\psi)=\frac{dQ}{d\psi}=\sqrt{\frac{q\epsilon N}{2\psi}} .$$

For a uniform contact this gives $q\epsilon N/(2C^2)=\psi$. For any contact, therefore, define the effective voltage

$$U\equiv\frac{q\epsilon N}{2C^2},$$

using the true $N$ and the measured capacitance per total area.

**Many patches**

If the patches are wide enough to ignore their borders, and all see the same dc and ac voltage, their charges add. With $\langle\cdot\rangle$ an area average,

$$C=\sqrt{\frac{q\epsilon N}{2}}\,\langle\psi^{-1/2}\rangle,
\qquad
U=\langle\psi^{-1/2}\rangle^{-2}.$$

The function $\psi^{-1/2}$ is convex, so its average is at least its value at the mean $\bar\psi$. Hence $U\le\bar\psi$ in this model, whatever the distribution of positive $\psi$. Physically, a low-barrier patch has a thinner depletion layer, and it gains more capacitance than an equally displaced high-barrier patch loses.

Now write $\psi=\bar\psi(1+x)$, so that $\langle x\rangle=0$, and let $m_k=\langle x^k\rangle$. In particular $m_2=\sigma^2/\bar\psi^2$. For $|x|<1$ the binomial series is

$$(1+x)^{-1/2}=1-\frac{x}{2}+\frac{3x^2}{8}-\frac{5x^3}{16}+\frac{35x^4}{128}-\dots$$

Averaging removes the linear term:

$$\bar\psi^{1/2}\langle\psi^{-1/2}\rangle=1+a,\qquad
a=\frac{3m_2}{8}-\frac{5m_3}{16}+\frac{35m_4}{128}-\dots$$

This is your $3/8$: to leading order the capacitance rises by the fraction $3\sigma^2/(8\bar\psi^2)$. To get $U$, use $(1+a)^{-2}=1-2a+3a^2-\dots$. Through fourth order in $x$, the square needed is $a^2=9m_2^2/64$, so

$$\frac{U}{\bar\psi}=1-\frac{3m_2}{4}+\frac{5m_3}{8}-\frac{35m_4}{64}+\frac{27m_2^2}{64}+\dots$$

Keeping the first correction and multiplying by $\bar\psi$,

$$\boxed{U\simeq\bar\psi-\frac{3\sigma^2}{4\bar\psi}}$$

which is the requested result. The inverse square has doubled $3/8$ and reversed its sign.

The remaining terms show when this is adequate. The spread must be small compared with $\bar\psi$, and the distribution must not have a strong tail. A few very low patches make $m_3$ negative and increase the lowering. Forward bias reduces $\bar\psi$ at fixed $\sigma$, so the expansion eventually fails there.

**Why the straight line gives 3/2**

Set $c=3\sigma^2/4$, so $U\simeq\bar\psi-c/\bar\psi$. Bias shifts every patch equally: $\sigma$ is fixed and $d\bar\psi/dV_R=1$. Therefore

$$U'\equiv\frac{dU}{dV_R}\simeq1+\frac{c}{\bar\psi^2}.$$

The tangent at $V_R$ reaches zero at the voltage $V_R-U/U'$. Its apparent built-in voltage is minus this, $U/U'-V_R$. To first order in $c$,

$$\frac{U}{U'}\simeq\left(\bar\psi-\frac{c}{\bar\psi}\right)\left(1-\frac{c}{\bar\psi^2}\right)
\simeq\bar\psi-\frac{2c}{\bar\psi}.$$

The true mean built-in voltage is $\bar\psi-V_R$, so the tangent underestimates it by $2c/\bar\psi=3\sigma^2/(2\bar\psi)$. Half comes from the lowered ordinate and half from the steeper slope. Since $C^{-2}=2U/(q\epsilon N)$, the same slope gives an apparent doping

$$N_{\rm app}=\frac{N}{U'}\simeq N\left(1-\frac{3\sigma^2}{4\bar\psi^2}\right).$$

**Numbers for a silicide-like contact**

Take rough values for nickel silicide on n-silicon at 300 K: mean barrier 0.65 eV, $\sigma=0.07$ V and $N=10^{16}\ \mathrm{cm^{-3}}$. Let two kinds of patch, at $\pm\sigma$ from the mean, cover equal areas. With $\zeta=0.2052$ V, the zero-bias mean bending is $\bar\psi=0.65-0.2052=0.4448$ V, and the corresponding depletion width is 240 nm.

The low and high patches have capacitances of 47.055 and 40.150 nF/cm², with average 43.603 nF/cm². A uniform contact with the mean barrier has 43.194 nF/cm². Thus

$$U=0.4448\left(\frac{43.194}{43.603}\right)^2\ \mathrm V=0.4365\ \mathrm V .$$

The direct lowering is 8.30 mV. The formula gives

$$\frac{3(0.07)^2}{4(0.4448)}\ \mathrm V=8.26\ \mathrm{mV}.$$

The agreement is this close because $m_3=0$ and $m_4=m_2^2$ for two equal areas, leaving a next term of just $-m_2^2/8$ in $U/\bar\psi$.

At 2 V reverse bias the lowering is only 1.50 mV, because $\bar\psi$ has grown. The zero-bias tangent intercept is low by 16.35 mV, against 16.52 mV from the leading formula. A straight-line fit to 21 equally spaced points from 0 to 2 V gives 7.08 mV. An intercept correction therefore depends on the bias range.

Shape matters too. Suppose 10% of the area lies $3\sigma$ below the mean and the rest $\sigma/3$ above it. The variance is unchanged, but the direct lowering is 12.98 mV. Here $m_3=-2.67(\sigma/\bar\psi)^3$, and the cubic term alone adds about 2.9 mV to the leading 8.26 mV.

**The electron tail**

The depletion edge is not sharp. With Boltzmann electrons and $V_T=kT/q$,

$$\varphi''=-\frac{qN}{\epsilon}\left(1-e^{\varphi/V_T}\right).$$

Multiply by $\varphi'$ and integrate from the neutral bulk, where $\varphi=\varphi'=0$:

$$\frac{\varphi'^2}{2}=\frac{qN}{\epsilon}\left(-\varphi-V_T+V_Te^{\varphi/V_T}\right).$$

At the metal $\varphi=-\psi$ and $Q=\epsilon\varphi'(0)$. For $\psi\gg V_T$ the exponential is negligible, leaving $Q=\sqrt{2q\epsilon N(\psi-V_T)}$. Every patch therefore has $\psi$ replaced by $\psi-V_T$. The variance is unchanged, and the lowering, now measured from $\bar\psi-V_T$, becomes

$$\frac{3\sigma^2}{4(\bar\psi-V_T)}=8.77\ \mathrm{mV}$$

with $V_T=25.85$ mV. A numerical solution of this Poisson equation for the two patches gives 8.81 mV.

**How wide is wide?**

The comparison length is the depletion width. Inside the depleted region the charge is laterally uniform, so the deviation of the potential from its lateral mean obeys Laplace's equation. For alternating stripes of width $L$, the longest lateral wave has wavenumber $\pi/L$ and, for narrow stripes, decays into the semiconductor as $e^{-\pi z/L}$. If $L/\pi\ll w$, the depletion edge sees just the mean barrier and the lowering disappears.

A two-dimensional Poisson calculation for equal stripes, including the electron tail, gives these fractions of the parallel-capacitor lowering at zero bias:

- 50 nm stripes: 0.000
- 200 nm: 0.117
- 1000 nm: 0.816
- 5000 nm: 0.963
- 20000 nm: 0.991

So, at zero bias, stripes about twenty depletion widths across are wide to within 4% of the lowering. Reverse bias thickens the depletion layer, so stripes of the same width are then further from the wide limit. For 5000 nm stripes the predicted lowering is $0.963\times8.81\approx8.5$ mV.

**Beside a real contact**

The barrier, spread and doping above are rough but plausible. The 5000 nm width suits a deliberately patterned or coarse mixed-phase contact; silicide grains are often much narrower. If the barrier alternated on a 200 nm scale in this stripe geometry, the lowering would be only about 1 mV. Operation at 400 K, with barrier and spread held fixed, reduces $\bar\psi$ to 0.3615 V and raises the depletion-model lowering to 10.23 mV (about 11.3 mV with the electron tail). At that temperature the surface hole density under the high barrier reaches several percent of $N$, and holes are not in the model. Breakdown is not close in the interior of the contact (its outer edge, where the field crowds, is not modelled): away from patch borders, the peak field under the high barrier at 2 V reverse is 0.088 MV/cm, against a rough breakdown field of 0.4 MV/cm. At an abrupt border the field is locally higher, but the barrier step there is only $2\sigma=0.14$ V, far too small to start an avalanche by itself. Doping variations, interface traps and series resistance are outside the model and could mask a shift of a few millivolts.

Do not use this small shift to correct a barrier obtained from current. For thermionic emission through wide patches with equal prefactors, current averages $e^{-\phi/kT}$. With two equal areas the apparent barrier falls by

$$kT\ln\cosh\left(\frac{\sigma}{V_T}\right)=52.2\ \mathrm{meV},$$

before any image-force lowering. Capacitance weights the patches by a gentle power of $\psi$; current weights them exponentially. The remaining computed values are in the numerical output below.

## Values computed for the example and the checks

```
Temperature: 300 K; relative permittivity: 11.7
Donor density: 1.0e+16 cm^-3
Rough Nc, Nv at 300 K: 2.8e+19, 2.7e+19 cm^-3
Mean barrier: 0.65 eV; spread sigma: 0.07 V
Thermal voltage kT/q: 25.85 mV
Bulk Fermi distance zeta: 0.2052 V
Mean band bending at zero bias: 0.4448 V
sigma/mean band bending: 0.1574
Depletion width at mean bending: 239.8 nm
Capacitance, low-barrier patch: 47.055 nF/cm^2
Capacitance, high-barrier patch: 40.150 nF/cm^2
Capacitance, area average: 43.603 nF/cm^2
Capacitance, uniform mean barrier: 43.194 nF/cm^2
Effective voltage U at zero bias: 0.4365 V
Lowering of U at 0 V reverse: direct 8.297, formula 8.262 mV
Lowering of U at 1 V reverse: direct 2.545, formula 2.544 mV
Lowering of U at 2 V reverse: direct 1.503, formula 1.503 mV
Tangent intercept lowering at 0 V: direct 16.35, formula 16.52 mV
Tangent apparent doping/true doping: 0.9815
Line fit 0 to 2 V, 21 points: intercept lowering 7.08 mV
Line fit apparent doping/true doping: 0.9973
two equal areas: lowering 8.30 mV; small-spread coefficient 0.7501
uniform: lowering 8.42 mV; small-spread coefficient 0.7502
Gaussian cut at 3 widths: lowering 8.60 mV; small-spread coefficient 0.7502
10% area of low patches: lowering 12.98 mV; small-spread coefficient 0.7694
Current-barrier lowering, two equal areas: 52.2 meV
Poisson U, uniform barrier: 0.4189 V; mean bending - kT/q: 0.4190 V
Lowering with electron tail: Poisson 8.814, formula 8.772 mV
Stripe width 50 nm: lowering/parallel lowering = 0.000
Stripe width 200 nm: lowering/parallel lowering = 0.117
Stripe width 1000 nm: lowering/parallel lowering = 0.816
Stripe width 5000 nm: lowering/parallel lowering = 0.963
Stripe width 20000 nm: lowering/parallel lowering = 0.991
Mesh-refinement shift of ratio at 5000 nm: -0.00003
Peak field, mean barrier, 0 V: 0.0371 MV/cm
Peak field, high barrier, 2 V reverse: 0.0882 MV/cm
Rough breakdown field (input): 0.4 MV/cm
Image-force lowering for current: 21.4 meV
Tunnelling energy E00, mass 0.19 m_e: 1.25 meV
Donor density/Nc: 3.57e-04
Rough gap: 1.12 eV; surface holes/donors, high patch: 5.15e-04
At 400 K: mean bending 0.3615 V, lowering 10.23 mV
```
